# Why a 90 Degree Contact Angle Leaves a Capillary Load

Two long, parallel, vertical fins stand a distance $d$ apart with liquid between them up to a height $h$. Their outer faces are dry. Let $\gamma$ be the tension of the liquid-vapour surface and $\theta$ the contact angle, measured through the liquid. Gravity is neglected for now. What sideways force $F$, per unit length of fin, draws the fins together?

The tension is itself a force per unit length, and no other force scale is present, so $F/\gamma$ can depend on $\theta$ and $h/d$ alone. The pressure in a liquid at rest without gravity is uniform. Raising the level by $\delta h$ therefore adds the same load per unit of added height and leaves the shape of the meniscus unchanged. Hence

$$F=\gamma\left[A(\theta)+B(\theta)\,\frac{h}{d}\right].$$

The term with $B$ comes from pressure on the wetted wall, the term with $A$ from the meniscus itself.

Now exchange liquid and vapour across the meniscus. The angle becomes $180^\circ-\theta$, and the pressure difference between liquid and vapour changes sign. So $B(180^\circ-\theta)=-B(\theta)$, which forces $B(90^\circ)=0$. The interface, however, is the same stretched surface whichever fluid lies below it, and it pulls the walls inward as before. So $A(180^\circ-\theta)=A(\theta)$, and symmetry gives no reason for $A$ to vanish at $90^\circ$.

## The belief and its appeal

The belief is that a surface treatment giving a contact angle of $90^\circ$ removes the capillary load on a pattern while it dries. The argument is short: fins are drawn together by the Laplace pressure, this pressure is proportional to $\cos\theta$, and $\cos 90^\circ=0$.

Each statement about pressure in that argument is correct. For a deep, narrow gap filled with a strongly wetting liquid, pressure also supplies most of the force. The flat meniscus adds to the appeal, because it seems to have nothing left to do. Yet a flat soap film pulls on its frame. Flatness means that the tension produces no pressure jump across the surface; it does not mean that the tension is absent at the edges.

Young's equation can mislead in the same way. With solid-vapour and solid-liquid surface energies $\gamma_{sv}$ and $\gamma_{sl}$ it reads

$$\gamma_{sv}-\gamma_{sl}=\gamma\cos\theta .$$

This is a balance along the wall. It says nothing about the component of the tension perpendicular to the wall, which the solid must carry by elastic stress.

## The pressure vanishes

Between parallel walls the meniscus is a circular arc of radius $R$. At the wall its tangent makes the angle $\theta$ with the vertical, so the radius drawn to the contact line makes the angle $\theta$ with the horizontal. The horizontal distance from the arc's centre to the wall is then $R\cos\theta$, and it must equal $d/2$:

$$R=\frac{d}{2\cos\theta}.$$

Let $p$ denote the suction, the vapour pressure minus the liquid pressure. The Laplace equation for a surface curved in one direction gives

$$p=\frac{\gamma}{R}=\frac{2\gamma\cos\theta}{d}.$$

At $\theta=90^\circ$ the radius is infinite, the meniscus is flat and $p=0$. For obtuse angles $R$ and $p$ are negative, and the liquid pressure acts to push the walls apart. Whether the total force does so depends on the line force as well.

## The force remains

The energy shows this most directly. At $90^\circ$ Young's equation gives $\gamma_{sv}=\gamma_{sl}$, so covering or uncovering the wall costs nothing. Treat the floor as a mirror plane, which exerts no sideways force. The part of the energy that can change, per unit length, is then that of the flat meniscus:

$$U=\gamma d .$$

Hold one fin fixed and move the other outward by $\delta d$ at constant liquid volume. The level falls, but at no cost in wall energy. The work needed is $\delta U=\gamma\,\delta d$, so the fins attract with

$$F(90^\circ)=\frac{dU}{dd}=\gamma .$$

The height $h$ does not appear. A shallow pool and a nearly full trench pull equally hard, as they must when the pressure term is absent.

For a general angle, cut the liquid along the vertical plane halfway between the fins, and consider the right-hand fin together with the liquid attached to it. Two sideways forces cross the cut, both directed to the left:

- The meniscus is horizontal at mid-gap by symmetry, so it pulls with its full tension $\gamma$.
- The liquid pressure is lower than the vapour pressure by $p$ over the height of the cut, which gives $p(h-s)$.

Here $s$ is the depth of the middle of the meniscus below the contact line. The lowest point of the arc lies $R$ below its centre and the contact line lies $R\sin\theta$ below it, so $s=R(1-\sin\theta)$. Since $p=\gamma/R$, it follows that $ps=\gamma(1-\sin\theta)$. Therefore

$$F=\gamma+ph-\gamma(1-\sin\theta)=\gamma\sin\theta+ph .$$

Comparison with the opening form gives $A=\sin\theta$ and $B=2\cos\theta$, with the required symmetries. The first term is the component of the meniscus tension perpendicular to the wall, acting along the contact line. The second is the suction on the wetted face. Complete wetting, $\theta=0$, leaves pure suction; $90^\circ$ leaves a pure line force.

## Where the force acts

A fin clamped at its foot responds to the moment of the load as well as to its sum. The line force acts at height $h$, while the suction is spread evenly from $0$ to $h$. The closing moment about the foot is

$$M=\gamma h\sin\theta+\int_0^h p\,z\,dz=\gamma h\sin\theta+\frac{ph^2}{2}.$$

For a fin of finite width $w$, the vertical component $\gamma\cos\theta$ of the tension acts off the centre line and adds a moment of size $\tfrac12\gamma w\cos\theta$. It is left out here, and it vanishes at $90^\circ$. For the example fins below at complete wetting it amounts to 2 % of the moment and 4 % of the deflection, which would change the deflection ratio found there from 0.44 to 0.42.

At a height $z<h$ above the foot, the bending moment due to the loads higher up is

$$m(z)=\gamma\sin\theta\,(h-z)+\frac{p(h-z)^2}{2}.$$

For this to vanish at every $z$, both $\sin\theta$ and $p$ would have to be zero. But $p\propto\cos\theta$, and sine and cosine have no common zero. Within this model, then, no contact angle leaves a one-sidedly wetted fin free of bending.

Single totals can vanish. Setting $F=0$ gives $\sin\theta+(2h/d)\cos\theta=0$, and setting $M=0$ gives $\sin\theta+(h/d)\cos\theta=0$:

$$\tan\theta_F=-\frac{2h}{d},\qquad \tan\theta_M=-\frac{h}{d}.$$

Both angles are obtuse. There the liquid's excess pressure pushes outward against the inward line force. At $\theta_F$ the relation $(h/d)\cos\theta=-\tfrac12\sin\theta$ leaves a moment $\tfrac12\gamma h\sin\theta$: the forces cancel, but they act at different heights. These results presuppose that the liquid fills the gap, which a non-wetting liquid need not do.

## How far the fin bends

Let $u(z)$ be the inward deflection and $D$ the bending stiffness per unit length of fin. For small slopes $Du''=m(z)$, with $u(0)=u'(0)=0$ at a rigid foot. At $90^\circ$ take first the line force alone, $m=\gamma(h-z)$. Integrating once and then twice,

$$u'(z)=\frac{\gamma}{D}\left(hz-\frac{z^2}{2}\right),\qquad
u(z)=\frac{\gamma}{D}\left(\frac{hz^2}{2}-\frac{z^3}{6}\right).$$

At the contact line this gives

$$u'(h)=\frac{\gamma h^2}{2D},\qquad u(h)=\frac{\gamma h^3}{3D}.$$

Above the contact line there is no load, so the fin is straight. A fin of height $H$ has the tip deflection

$$u(H)=u(h)+(H-h)u'(h)=\frac{\gamma h^2(3H-h)}{6D}.$$

For a uniform suction, $m=p(h-z)^2/2$. The slope at $h$ is the integral of $m/D$, and the deflection is the same integral weighted with the remaining distance $h-z$:

$$u'(h)=\int_0^h\frac{p(h-z)^2}{2D}\,dz=\frac{ph^3}{6D},\qquad
u(h)=\int_0^h\frac{p(h-z)^3}{2D}\,dz=\frac{ph^4}{8D}.$$

Now compare $90^\circ$ with complete wetting, where $p=2\gamma/d$, holding $\gamma$, $h$, $d$ and $D$ fixed and treating the walls as parallel. The ratios are

$$\frac{F_{90}}{F_0}=\frac{d}{2h},\qquad \frac{M_{90}}{M_0}=\frac{d}{h},\qquad
\frac{u_{90}(h)}{u_0(h)}=\frac{\gamma h^3/3D}{\gamma h^4/4dD}=\frac{4d}{3h}.$$

The line force counts for more in the deflection than in the total force because all of it acts at the top of the liquid.

## A number: gallium arsenide fins in water

Take GaAs fins running along $[110]$ on a (001) wafer, with $w=12$ nm, $H=100$ nm, $d=30$ nm and $h=90$ nm. Water has roughly $\gamma=0.072$ N/m, and a surface layer is assumed to give $\theta=90^\circ$. The elastic constants are set to $C_{11}=119$, $C_{12}=54$ and $C_{44}=59$ GPa. These are model inputs of the right size for GaAs, not measured values, and the third figure of $C_{11}$ carries no weight.

A long fin cannot contract along its length when it bends. With stress $\sigma_z$ along the height and $\sigma_y$ along the length, the condition $s_{yz}\sigma_z+s_{yy}\sigma_y=0$ fixes $\sigma_y$. Substitution into $\varepsilon_z=s_{zz}\sigma_z+s_{yz}\sigma_y$ gives the modulus

$$E'=\frac{\sigma_z}{\varepsilon_z}=\left(s_{zz}-\frac{s_{yz}^2}{s_{yy}}\right)^{-1}.$$

Inverting the cubic stiffness matrix gives the compliances

$$S_{11}=\frac{C_{11}+C_{12}}{(C_{11}-C_{12})(C_{11}+2C_{12})},\qquad
S_{12}=-\frac{C_{12}}{C_{11}+C_{12}}\,S_{11},\qquad S_{44}=\frac1{C_{44}}.$$

Here $s_{zz}=S_{11}$ and $s_{yz}=S_{12}$. A stress $\sigma$ along $[110]$ has components $\sigma_{11}=\sigma_{22}=\sigma_{12}=\sigma/2$ along the cube axes 1 and 2, and equating elastic energies gives $s_{yy}=(2S_{11}+2S_{12}+S_{44})/4$. The result is $E'=99.0$ GPa. The stiffness is

$$D=\frac{E'w^3}{12}\approx 1.425\times10^4\ \text{nN nm}.$$

Since 1 N/m equals 1 nN/nm, the loads at $90^\circ$ are

$$p=0,\qquad F=0.072\ \text{N/m},\qquad M=0.072\times90=6.48\ \text{nN},$$

and the deflection at the liquid level is

$$u(h)=\frac{0.072\times90^3}{3\times1.425\times10^4}=1.23\ \text{nm}.$$

The tip moves by 1.43 nm. The nominal bending stress at the root, $6M/w^2$, is 270 MPa, at a strain of 0.27 %; a sharp corner at the foot raises both locally. These values come from the line force alone, with the walls treated as parallel and the Laplace pressure therefore zero.

With complete wetting the suction is 4.80 MPa, the force 0.432 N/m and the deflection 2.76 nm. With the walls treated as parallel, going from $0^\circ$ to $90^\circ$ thus reduces the force to one sixth, but the deflection only to 0.44 of its value. Fins that bend also narrow the gap, which raises the suction much more at $0^\circ$ than at $90^\circ$, so for these flexible fins the true reduction is greater. The treatment helps considerably; it does not unload the fin.

For parallel walls the force vanishes at $99.5^\circ$ and the moment at $108.4^\circ$. Near $90^\circ$ the force is sensitive to the angle: it is 0.109 N/m at $85^\circ$ and 0.034 N/m at $95^\circ$. The leaning of these fins, treated in the next section, raises both values by about 15 % and moves the zero of the force to about $99.8^\circ$. The reason is the slope $dF/d\theta=-2\gamma h/d$ at $90^\circ$, which is $-6\gamma$ per radian here. Five degrees, or 0.087 rad, change the force by about half of $\gamma$. An angle known only to a few degrees therefore does not fix the load well in a deep gap.

## Bending brings some pressure back

The flat meniscus required parallel walls. Once the line force has tilted each fin inward by an angle $\alpha$ at the contact line, a meniscus that meets both walls at $90^\circ$ can no longer be flat. It leaves each wall sloping downward by $\alpha$, so its middle hangs below its edges and the liquid is under suction.

Let $b$ be half the gap remaining at the contact line. The arc turns through $\alpha$ between its middle and the wall, so $b=R\sin\alpha$ and

$$p=\frac{\gamma\sin\alpha}{b}.$$

The tension is perpendicular to the tilted wall, and its horizontal part is $\gamma\cos\alpha$. Adding the two bending results gives the coupled equations

$$\tan\alpha=\frac{\gamma h^2\cos\alpha}{2D}+\frac{ph^3}{6D},\qquad
b=\frac d2-\frac{\gamma h^3\cos\alpha}{3D}-\frac{ph^4}{8D}.$$

To leading order $\alpha=\gamma h^2/2D=3u/2h$, with $u$ the simple deflection at $h$, and $b=d/2$. The suction force relative to the line force is then

$$\frac{ph}{\gamma}\approx\frac{2\alpha h}{d}=\frac{3u}{d}.$$

The simple result therefore holds while the deflection is small compared with the gap.

For the example, with the level held at 90 nm, the coupled equations give a tilt of $1.23^\circ$ and a suction of 0.112 MPa. The suction force is 0.14 of $\gamma$. The deflection rises from 1.23 to 1.29 nm, and 27.4 nm of gap remains at the liquid level. The correction to the deflection is about 5 %, smaller than the correction to the force because the suction acts lower down.

The same equilibrium was computed without inserting any contact-line force. The sum of bending and meniscus energies was made stationary at fixed liquid volume, for these fins and this level. The deflection and suction agreed with the coupled equations to within $10^{-8}$ in units where $h=\gamma=1$. The line force is thus contained in the surface energy; it is not an addition to it.

## Liquid on both sides

A fin inside a fully flooded array has liquid on both faces. If the levels, gaps and angles are equal, the two line forces are opposite and act at the same height. Force and moment both cancel, as do the suctions. This is a cancellation between two loads, and it occurs at every contact angle, so it is no special merit of $90^\circ$.

Suppose instead that the levels are $h_1>h_2$, with $90^\circ$ on both faces. As long as the walls are treated as parallel, the menisci are flat and exert no pressure at any height, so nothing drives the levels together. The net force is still $\gamma-\gamma=0$, but a couple remains:

$$M=\gamma(h_1-h_2).$$

Superposing the two tip deflections gives

$$u(H)=\frac{\gamma}{6D}\left[h_1^2(3H-h_1)-h_2^2(3H-h_2)\right].$$

For levels of 90 and 60 nm the couple is 2.16 nN and the tip moves by 0.705 nm, about half the value for a dry outer face. Neither zero pressure nor zero net force guarantees a straight fin.

Uneven drying thus produces a load at $90^\circ$ too. With one side dry, the force stays at $\gamma$ as the other level falls, while the moment decreases as $h$ and the deflection at the contact line as $h^3$.

## What a real fin adds

The dimensions are round values meant to represent narrow semiconductor fins, and the liquid and elastic data are rough. For the values used in this section, the largest correction comes from giving up the rigid foot; a surface-stress jump of $1.5\gamma$ to $2\gamma$, treated below, would match it, and so would an error of $3^\circ$ to $4^\circ$ in the contact angle. A real fin stands on a substrate that yields. To estimate this, let the root stress $\sigma(x)=12Mx/w^3$ act on an elastic half-plane with the same $E'$. Its surface displacement is

$$v(x)=-\frac{2}{\pi E'}\int_{-w/2}^{w/2}\sigma(t)\ln|x-t|\,dt ,$$

and the rotation that does the same work as this displacement is $\phi=\frac1M\int\sigma v\,dx$. Scaling lengths by $w/2$ gives

$$\phi=-\frac{18M}{\pi E'w^2}\,J,\qquad J=\int_{-1}^{1}\!\int_{-1}^{1}xt\ln|x-t|\,dt\,dx .$$

Integration by parts over $t$ turns the inner integral into $\frac{1-x^2}{2}\ln\frac{1-x}{1+x}-x$. Multiplied by $x$ and integrated, the first term gives $-\frac13$ and the second $-\frac23$, so $J=-1$. The rotation is $\phi=5.73\,M/(E'w^2)$, and in this isotropic estimate it moves the contact line by $\phi h=0.23$ nm, or 19 % of the simple deflection. The figure is rough and on the high side, partly because a cubic GaAs substrate yields less under such a load than the isotropic half-plane assumed here. With the cubic constants the half-plane has an effective modulus of about 120 GPa, which gives 0.19 nm, and a plane-strain solution for fin and substrate together gives about 0.18 nm, or 14 %. With the leaning correction, and ignoring any interplay between the two, the estimate becomes about 1.5 nm.

Other effects are smaller or depend on the surface:

- Shear of the fin adds $6\gamma h/(5C_{44}w)=0.011$ nm; the factor $6/5$ comes from the parabolic shear stress across the width.
- A fin along $[100]$ has $E'=94.5$ GPa and bends about 5 % more.
- Solid surface stress may differ between wet and dry faces even at $90^\circ$, where their surface energies are equal. A jump $\Delta$ gives a uniform moment $\Delta w/2$ over the wetted height and a deflection $\Delta wh^2/4D$. For $\Delta=\gamma$ this is 10 % of the simple deflection, with a sign set by that of the jump.
- The hydrostatic force is $5.5\times10^{-10}$ of $\gamma$, which justifies the neglect of gravity.
- The thermal roughness length $\sqrt{k_BT/\gamma}$ is 0.24 nm at 298 K, small beside the 30 nm gap.

A contact line caught on the top edge of a fin needs separate treatment, because the edge can hold it over a range of angles.

For a fin wetted on one side, choosing $90^\circ$ thus removes the pressure between parallel walls and leaves the pull $\gamma$. At fixed geometry and fixed contact angle, that remaining pull falls in proportion to the tension of the rinse liquid. The numerical output below lists the loads, deflections and corrections together.

## Calculated quantities

```
INPUTS (GaAs and water values are rough)
liquid-vapour tension: 0.072 N/m
fin width: 12 nm
fin height: 100 nm
gap: 30 nm
liquid level: 90 nm
C11, C12, C44: 119, 54, 59 GPa
liquid density: 1000 kg/m^3
temperature: 298 K
LOADS PER UNIT FIN LENGTH
suction at 90 deg: 0.000 MPa
closing force at 90 deg: 0.072 N/m
closing moment at 90 deg: 6.480 nN
suction at 0 deg: 4.80 MPa
closing force at 0 deg: 0.432 N/m
closing moment at 0 deg: 19.44 nN
force ratio, 90 deg to 0 deg: 0.167 (no unit)
closing force at 85 deg: 0.1094 N/m
closing force at 95 deg: 0.0341 N/m
angle of zero force: 99.5 deg
angle of zero moment: 108.4 deg
BENDING, PARALLEL-WALL LOADS
plane-strain modulus, fin along [110]: 99.0 GPa
bending stiffness D: 14250 nN nm
deflection at liquid level, 90 deg: 1.228 nm
tip deflection, 90 deg: 1.432 nm
deflection at liquid level, 0 deg: 2.763 nm
deflection ratio, 90 deg to 0 deg: 0.444 (no unit)
root bending stress, 90 deg: 270 MPa
root bending strain, 90 deg: 0.27 %
second-side liquid level: 60 nm
couple with both sides wet: 2.16 nN
tip deflection with both sides wet: 0.705 nm
LEANING FINS AT LOCAL 90 DEG
wall tilt at liquid level: 1.23 deg
suction from leaning: 0.112 MPa
suction force over gamma: 0.141 (no unit)
coupled deflection at liquid level: 1.292 nm
gap left at liquid level: 27.42 nm
SIZE OF NEGLECTED EFFECTS
root-rotation coefficient: 5.73 (no unit)
added deflection, root compliance: 0.234 nm
root part over simple deflection: 0.191 (no unit)
added deflection, shear: 0.011 nm
modulus, fin along [100]: 94.5 GPa
deflection share if surface-stress jump = gamma: 0.100 (no unit)
hydrostatic force over gamma: 5.5e-10 (no unit)
thermal roughness length sqrt(kT/gamma): 0.24 nm
```
